# Guaranteed Convergence of the FFT Iteration for Two-Phase Heat Conduction: a numerical check

```python
# RESULT UNDER TEST
# Periodic heat conduction in two phases, conductivities k_low < k_high, is solved by
#     e_new = E - P[(k - k0) e_old] / k0,
# e: temperature gradient, E: its cell mean, k0: uniform reference conductivity,
# P: orthogonal projector onto zero-mean gradient fields (applied by FFT).
# With k0 = (k_low + k_high)/2 the L2 error shrinks at every step by a factor
# not above r = (k_high - k_low)/(k_high + k_low), whatever the geometry.
# Odd grids are used so that the discrete P is an exact real projector.
import numpy as np
from scipy import constants, fft, integrate, optimize, sparse
from scipy.sparse.linalg import spsolve


def wave_numbers(n):
    return (np.fft.fftfreq(n) * n)[:, None], (np.fft.rfftfreq(n) * n)[None, :]


def make_projector(n):
    q0, q1 = wave_numbers(n)
    q_squared = q0**2 + q1**2
    q_squared[0, 0] = 1.0

    def project(v):
        vh = fft.rfftn(v, axes=(1, 2))
        s = (q0 * vh[0] + q1 * vh[1]) / q_squared
        return fft.irfftn(np.stack([q0 * s, q1 * s]), s=(n, n), axes=(1, 2))
    return project


def norm(v):
    return np.sqrt(np.mean(np.sum(v**2, axis=0)))


def uniform_field(n):
    field = np.zeros((2, n, n))
    field[0] = 1.0
    return field


def energy_conductivity(k, e):
    return np.mean(k * np.sum(e**2, axis=0))


def solve_fft(k, k0, tol):
    """Iterate from the uniform field until the guaranteed error is below tol."""
    n = k.shape[0]
    project, mean_field = make_projector(n), uniform_field(n)
    rho = np.max(np.abs(k - k0)) / k0
    contrast_field = (k - k0) / k0
    e, increments = mean_field.copy(), []
    for _ in range(20000):
        e_new = mean_field - project(contrast_field * e)
        increments.append(norm(e_new - e))
        e = e_new
        if rho / (1 - rho) * increments[-1] <= tol:
            return e, np.array(increments)
    raise RuntimeError("no convergence")


def guaranteed_steps(r, f, tol):
    first = 2 * np.sqrt(f * (1 - f))
    return int(np.ceil(np.log(tol * (1 - r) / first) / np.log(r) - 1))


def finite_volume_conductivity(k):
    """Independent solver: cell temperatures, harmonic-mean face conductances."""
    n = k.shape[0]
    shift = sparse.lil_matrix((n, n))
    for i in range(n):
        shift[i, (i + 1) % n] = 1.0
    diff = shift.tocsr() - sparse.identity(n)
    d0 = sparse.kron(diff, sparse.identity(n)).tocsr()
    d1 = sparse.kron(sparse.identity(n), diff).tocsr()
    face = [2 * k * np.roll(k, -1, a) / (k + np.roll(k, -1, a)) for a in (0, 1)]
    g0, g1 = face[0].ravel(), face[1].ravel()
    a = (d0.T @ sparse.diags(g0) @ d0 + d1.T @ sparse.diags(g1) @ d1).tocsc()
    b = -(d0.T @ g0)
    t = np.zeros(n * n)
    t[:-1] = spsolve(a[:-1, :-1], b[:-1], permc_spec="MMD_AT_PLUS_A")
    return np.mean(g0 * (d0 @ t + 1)**2 + g1 * (d1 @ t)**2)


# ---- parameters of the example (rough, porous zirconia coating) ----
k_high, k_low = 2.0, 0.04            # W/(m K): solid, gas-filled pore
cell = 5e-6                          # m
half_thick, half_wide = 0.1, 0.3     # pore semi-axes in units of the cell
temperature, coating = 1200.0, 200e-6
gradient = 1e6                       # K/m
tol = 1e-6
k_mean = 0.5 * (k_low + k_high)
r = (k_high - k_low) / (k_high + k_low)


def pore_mask(n):
    x = (np.arange(n) + 0.5) / n - 0.5
    return (x[:, None] / half_thick)**2 + (x[None, :] / half_wide)**2 <= 1


# ---- dense check on a random microstructure ----
n = 7
rng = np.random.default_rng(3)
k = np.where(rng.random((n, n)) < 0.4, k_low, k_high)
i0, i1 = np.meshgrid(np.arange(n), np.arange(n), indexing="ij")
columns = []
for m0 in range(-3, 4):
    for m1 in range(-3, 4):
        if (m0, m1) > (0, 0):
            phase = 2 * np.pi * (m0 * i0 + m1 * i1) / n
            for wave in (np.cos(phase), np.sin(phase)):
                columns.append(np.concatenate([(m0 * wave).ravel(), (m1 * wave).ravel()]))
basis, _ = np.linalg.qr(np.array(columns).T)
project = make_projector(n)
v = rng.standard_normal((2, n, n))
assert np.allclose(basis @ (basis.T @ v.ravel()), project(v).ravel(), atol=1e-12)
k_twice = np.concatenate([k.ravel(), k.ravel()])
operator_norm = np.linalg.norm(basis.T * ((k_twice - k_mean) / k_mean), 2)
assert operator_norm <= r + 1e-12
mean_field = uniform_field(n)
amplitudes = np.linalg.solve(basis.T @ (k_twice[:, None] * basis),
                             -basis.T @ (k_twice * mean_field.ravel()))
e_direct = mean_field + (basis @ amplitudes).reshape(2, n, n)
k_direct = energy_conductivity(k, e_direct)
f_low = np.mean(k == k_low)
e, error, dense_ratios = mean_field.copy(), norm(mean_field - e_direct), []
for step in range(1, 400):
    e_new = mean_field - project((k - k_mean) * e) / k_mean
    new_error = norm(e_new - e_direct)
    dense_ratios.append(new_error / error)
    assert new_error <= r / (1 - r) * norm(e_new - e) + 1e-12
    assert new_error <= 2 * r**(step + 1) * np.sqrt(f_low * (1 - f_low)) / (1 - r) + 1e-12
    excess = energy_conductivity(k, e_new) - k_direct
    assert abs(excess - energy_conductivity(k, e_new - e_direct)) < 1e-11
    e, error = e_new, new_error
    if error < 1e-7:
        break
assert error < 1e-7 and max(dense_ratios) <= r + 1e-7

# ---- laminate: best reference, limit of convergence, wrong kind of mean ----
n = 9
k_line = np.where(np.arange(n) < 7, k_low, k_high)
f2 = np.mean(k_line == k_high)
f1 = 1 - f2
remove_mean = np.eye(n) - np.ones((n, n)) / n


def laminate_radius(k0):
    m = remove_mean @ np.diag(1 - k_line / k0) @ remove_mean
    return np.max(np.abs(np.linalg.eigvalsh(m)))


best = optimize.minimize_scalar(laminate_radius, bounds=(0.3, 4.0), method="bounded",
                                options={"xatol": 1e-8})
assert abs(best.x - k_mean) < 1e-4 and abs(laminate_radius(k_mean) - r) < 1e-12
assert laminate_radius(0.501 * k_high) < 1 < laminate_radius(0.499 * k_high)
k_lam = np.repeat(k_line[:, None], n, axis=1)
e_lam = uniform_field(n)
e_lam[0] = (1 / np.mean(1 / k_line)) / k_lam
project, mean_field = make_projector(n), uniform_field(n)
k_volume = np.mean(k_line)
laminate_factor = {}
for name, k0 in (("phase mean", k_mean), ("volume mean", k_volume)):
    e1 = mean_field - project((k_lam - k0) * mean_field) / k0
    e2 = mean_field - project((k_lam - k0) * e1) / k0
    laminate_factor[name] = norm(e2 - e_lam) / norm(e1 - e_lam)
    assert abs(laminate_factor[name] - abs(1 - (k_low * f2 + k_high * f1) / k0)) < 1e-10
assert abs(laminate_factor["phase mean"] - r * abs(f1 - f2)) < 1e-10
assert laminate_factor["volume mean"] > 1

# ---- sharpness: gradient of a smooth bump lying wholly in the solid ----
n = 81
k81 = np.where(pore_mask(n), k_low, k_high)
x = (np.arange(n) + 0.5) / n
x = np.minimum(x, 1 - x)
s = (x[:, None]**2 + x[None, :]**2) / 0.35**2
bump = np.where(s < 1, (1 - np.minimum(s, 1))**6, 0.0)
q0, q1 = wave_numbers(n)
bump_hat = fft.rfft2(bump)
d = np.stack([fft.irfft2(2j * np.pi * q * bump_hat, s=(n, n)) for q in (q0, q1)])
bump_factor = norm(make_projector(n)((k81 - k_mean) * d) / k_mean) / norm(d)
assert r * (1 - 1e-4) < bump_factor <= r + 1e-12

# ---- main example on three grids, with the finite-volume cross-check ----
grid_rows = []
for n in (81, 135, 243):
    mask = pore_mask(n)
    k = np.where(mask, k_low, k_high)
    e, inc = solve_fft(k, k_mean, tol)
    ratios = inc[1:] / inc[:-1]
    f = mask.mean()
    assert ratios.max() <= r + 1e-6
    assert len(inc) <= guaranteed_steps(r, f, tol)
    grid_rows.append((n, f, energy_conductivity(k, e), finite_volume_conductivity(k), len(inc)))
k_eff = grid_rows[-1][2]
gaps = [abs(row[2] / row[3] - 1) for row in grid_rows]
assert gaps[-1] < 0.02 and gaps[-1] < gaps[0]
pore_gradient = e[0][mask].mean()
assert abs(pore_gradient - (k_high - k_eff) / (k_high - k_low) / f) < 1e-4
steps_bound = guaranteed_steps(r, f, tol)

# ---- other references and other contrasts ----
reference_rows = []
for k0 in (k_mean, 0.75 * k_high, k_high):
    rho = max(abs(k_low - k0), abs(k_high - k0)) / k0
    _, inc = solve_fft(k81, k0, tol)
    assert np.max(inc[1:] / inc[:-1]) <= rho + 1e-6
    reference_rows.append((k0, rho, len(inc)))
contrast_rows = []
mask45 = pore_mask(45)
for contrast in (5, 50, 500):
    k = np.where(mask45, k_high / contrast, k_high)
    rc = (contrast - 1) / (contrast + 1)
    _, inc = solve_fft(k, 0.5 * k_high * (1 + 1 / contrast), tol)
    bound = guaranteed_steps(rc, mask45.mean(), tol)
    assert np.max(inc[1:] / inc[:-1]) <= rc + 1e-5 and len(inc) <= bound
    contrast_rows.append((contrast, rc, len(inc), bound))

# ---- size of neglected effects, rough inputs ----
aspect = half_wide / half_thick
shape_2d = aspect / (1 + aspect)
shape_3d = integrate.quad(lambda u: aspect**2 / 2 / ((u + 1)**1.5 * (u + aspect**2)), 0, np.inf)[0]
ecc = np.sqrt(aspect**2 - 1)
assert abs(shape_3d - (1 + ecc**2) / ecc**3 * (ecc - np.arctan(ecc))) < 1e-7
f_exact = np.pi * half_thick * half_wide


def dipole_estimate(shape, lattice):
    return k_high * (1 + f_exact / (k_high / (k_low - k_high) + shape - f_exact * lattice))


k_dipole_2d = dipole_estimate(shape_2d, 1 / 2)
k_dipole_3d = dipole_estimate(shape_3d, 1 / 3)
assert abs(k_dipole_2d / k_eff - 1) < 0.05
pore_thickness = 2 * half_thick * cell
t_cubed = constants.Stefan_Boltzmann * temperature**3
k_rad_pore = 4 * t_cubed * pore_thickness
refractive_index, extinction = 2.1, 1e4
k_rad_coating = 4 * refractive_index**2 * t_cubed * coating / (1 + 0.75 * extinction * coating)
gas_bulk, molecule, prandtl, gamma = 0.08, 0.37e-9, 0.7, 1.33
free_path = constants.k * temperature / (np.sqrt(2) * np.pi * molecule**2 * constants.atm)
knudsen = free_path / pore_thickness
jump = 2 * gamma / (gamma + 1) / prandtl
gas_confined = gas_bulk / (1 + 2 * jump * knudsen)
e_bulk, _ = solve_fft(np.where(pore_mask(81), gas_bulk, k_high), 0.5 * (gas_bulk + k_high), tol)
k_eff_bulk_gas = energy_conductivity(np.where(pore_mask(81), gas_bulk, k_high), e_bulk)
heat_capacity, sound_speed = 3e6, 4000.0
phonon_path = 3 * k_high / (heat_capacity * sound_speed)

print(f"solid, pore conductivity: {k_high:.2f}, {k_low:.2f} W/(m K)")
print(f"cell {cell*1e6:.1f} um; pore {2*half_wide*cell*1e6:.1f} x {pore_thickness*1e6:.1f} um")
print(f"ideal pore fraction: {f_exact:.4f}")
print(f"reference k0: {k_mean:.3f} W/(m K); bound r: {r:.5f}")
print(f"error multiplier r/(1-r): {r/(1-r):.2f}")
print(f"random 7x7 grid: operator norm {operator_norm:.5f}")
print(f"random 7x7 grid: largest error ratio {max(dense_ratios):.5f}")
print(f"random 7x7 grid: direct k_eff {k_direct:.5f} W/(m K)")
print(f"laminate: solid fraction {f2:.4f}, best k0 {best.x:.4f} W/(m K)")
print(f"laminate: volume-average k0 {k_volume:.4f} W/(m K)")
for name, value in laminate_factor.items():
    print(f"laminate error factor, {name}: {value:.4f}")
print(f"bump in solid: one-step factor {bump_factor:.6f}")
print(f"relative error tolerance: {tol:.0e}")
for n, f, kf, kv, steps in grid_rows:
    print(f"grid {n}: pore fraction {f:.4f}, steps {steps}")
    print(f"  k_eff FFT {kf:.4f}, finite volume {kv:.4f} W/(m K)")
print(f"FFT/finite-volume gap, finest grid: {100*gaps[-1]:.2f} %")
print(f"finest grid: guaranteed steps {steps_bound}")
print(f"finest grid: largest, last ratio {ratios.max():.4f}, {ratios[-1]:.4f}")
print(f"mean gradient: {gradient*1e-6:.1f} K/um; in pore {pore_gradient*gradient*1e-6:.3f} K/um")
print(f"heat flux magnitude: {k_eff*gradient*1e-6:.3f} MW/m2")
for k0, rho, steps in reference_rows:
    print(f"grid 81, k0 {k0:.2f} W/(m K): bound {rho:.4f}, steps {steps}")
for contrast, rc, steps, bound in contrast_rows:
    print(f"grid 45, contrast {contrast}: r {rc:.4f}, steps {steps}, bound {bound}")
print(f"shape factors: cylinder {shape_2d:.4f}, spheroid {shape_3d:.4f}")
print(f"dipole k_eff: cylinder {k_dipole_2d:.3f}, spheroid {k_dipole_3d:.3f} W/(m K)")
print(f"3D shape effect in dipole estimate: {100*(k_dipole_3d/k_dipole_2d-1):.1f} %")
print(f"temperature {temperature:.0f} K, coating {coating*1e6:.0f} um")
print(f"rough refractive index {refractive_index:.1f}, extinction {extinction*1e-3:.0f} /mm")
print(f"radiation through coating: {k_rad_coating:.3f} W/(m K), {100*k_rad_coating/k_eff:.1f} % of k_eff")
print(f"radiation across pore: {k_rad_pore:.6f} W/(m K), {100*k_rad_pore/k_low:.2f} % of pore k")
print(f"gas at atmospheric pressure: rough mean free path {free_path*1e9:.0f} nm, Knudsen number {knudsen:.3f}")
print(f"gas k: bulk {gas_bulk:.3f}, confined {gas_confined:.4f} W/(m K)")
print(f"k_eff with bulk gas, grid 81: {k_eff_bulk_gas:.4f} W/(m K)")
print(f"change of solid k over cell if k ~ 1/T: {100*gradient*cell/temperature:.2f} %")
print(f"average phonon mean free path in solid: {phonon_path*1e9:.2f} nm")
print("every check passed")
```

Printed output:

```
solid, pore conductivity: 2.00, 0.04 W/(m K)
cell 5.0 um; pore 3.0 x 1.0 um
ideal pore fraction: 0.0942
reference k0: 1.020 W/(m K); bound r: 0.96078
error multiplier r/(1-r): 24.50
random 7x7 grid: operator norm 0.96078
random 7x7 grid: largest error ratio 0.92166
random 7x7 grid: direct k_eff 0.58281 W/(m K)
laminate: solid fraction 0.2222, best k0 1.0200 W/(m K)
laminate: volume-average k0 0.4756 W/(m K)
laminate error factor, phase mean: 0.5338
laminate error factor, volume mean: 2.2897
bump in solid: one-step factor 0.960784
relative error tolerance: 1e-06
grid 81: pore fraction 0.0953, steps 268
  k_eff FFT 1.3834, finite volume 1.3735 W/(m K)
grid 135: pore fraction 0.0945, steps 264
  k_eff FFT 1.3902, finite volume 1.3845 W/(m K)
grid 243: pore fraction 0.0942, steps 258
  k_eff FFT 1.3947, finite volume 1.3919 W/(m K)
FFT/finite-volume gap, finest grid: 0.21 %
finest grid: guaranteed steps 412
finest grid: largest, last ratio 0.9583, 0.9583
mean gradient: 1.0 K/um; in pore 3.277 K/um
heat flux magnitude: 1.395 MW/m2
grid 81, k0 1.02 W/(m K): bound 0.9608, steps 268
grid 81, k0 1.50 W/(m K): bound 0.9733, steps 396
grid 81, k0 2.00 W/(m K): bound 0.9800, steps 530
grid 45, contrast 5: r 0.6667, steps 24, bound 35
grid 45, contrast 50: r 0.9608, steps 271, bound 413
grid 45, contrast 500: r 0.9960, steps 2997, bound 4705
shape factors: cylinder 0.7500, spheroid 0.6354
dipole k_eff: cylinder 1.406, spheroid 1.547 W/(m K)
3D shape effect in dipole estimate: 10.0 %
temperature 1200 K, coating 200 um
rough refractive index 2.1, extinction 10 /mm
radiation through coating: 0.138 W/(m K), 9.9 % of k_eff
radiation across pore: 0.000392 W/(m K), 0.98 % of pore k
gas at atmospheric pressure: rough mean free path 269 nm, Knudsen number 0.269
gas k: bulk 0.080, confined 0.0426 W/(m K)
k_eff with bulk gas, grid 81: 1.4243 W/(m K)
change of solid k over cell if k ~ 1/T: 0.42 %
average phonon mean free path in solid: 0.50 nm
every check passed
```
